Dear colleague,

The five Compton edges below determine two parameters of your collision: the laser strength $a_0$ and the quantum nonlinearity parameter $\chi$. The wavelength and intensity of the pulse then follow as well. The readings are made up for this exercise and rounded as data are. The electrons have energy 16.5 GeV and meet a linearly polarised pulse head-on. The pulse energy is reduced to a fraction $f$ of its full value, with focus and duration unchanged, and $\omega'$ is the highest photon energy in the first harmonic.

| $f$ | edge $\omega'$ (GeV) |
|---|---|
| 0.02 | 3.46 |
| 0.05 | 2.50 |
| 0.10 | 1.74 |
| 0.25 | 0.890 |
| 1.00 | 0.262 |

Each edge carries an independent relative standard error $r$ of 1 %. In addition, the photon energy scale has a common relative standard error $s$ of 0.5 %. The electron energy and the fractions $f$ are taken as free of error.

**The two invariants**

I set $\hbar=c=1$ until the conversion to laboratory units, use the metric $(+,-,-,-)$, and write $e>0$ for the elementary charge and $m$ for the electron mass. Let the wave have peak electric field $E_0$, frequency $\omega$ and wave vector $k$, and let $p$ be the electron momentum before the collision. Define

$$a_0=\frac{eE_0}{m\omega},\qquad \eta=\frac{k\cdot p}{m^2},\qquad \chi=\frac{e\sqrt{-(F^{\mu\nu}p_\nu)^2}}{m^3},$$

with $\chi$ taken at the peak of the field. In the electron's rest frame $F^{\mu\nu}p_\nu$ has the spatial part $m\mathbf E'$ and no time part. Hence $\chi=E'/E_S$, where $E_S=m^2/e$ is the Schwinger field.

Let the electron move along $+z$ and the wave along $-z$, and write $P=p^0+p^z$. The electric and magnetic forces add, so that $-(F^{\mu\nu}p_\nu)^2=E_0^2P^2$. Also $k\cdot p=\omega P$. Therefore

$$\chi=\frac{eE_0P}{m^3}=\frac{eE_0}{m\omega}\,\frac{\omega P}{m^2}=a_0\eta .$$

Since $\chi$ and $\eta$ are invariant, so is their ratio $a_0$. For $p^0\gg m$ one has $P\simeq2\gamma m$, which gives the head-on form $\chi\simeq2\gamma E_0/E_S$.

**From the invariants to an edge**

The model is a monochromatic plane wave of constant amplitude, and each recorded photon comes from an electron that has not radiated before. The electron has no transverse momentum before it enters the wave.

Inside the wave its transverse kinetic momentum has magnitude $ma_0|\cos\varphi|$, where $\varphi$ is the wave phase with a suitable origin. The component $P$ is conserved. The mass shell then gives

$$p^0-p^z=\frac{m^2(1+a_0^2\cos^2\varphi)}{P}.$$

Its cycle average is $m_*^2/P$, with $m_*^2=m^2(1+a_0^2/2)$. The averaged momentum $q$ thus satisfies $q^2=m_*^2$ and $k\cdot q=k\cdot p$.

A Volkov state in this wave is $e^{-iq\cdot x}$ times a function periodic in $\varphi$. Emission of a photon $k'$ in the $n$th harmonic therefore obeys $q+nk=q'+k'$, with $q'^2=m_*^2$. Squaring $q'=q+nk-k'$ yields

$$n\,k\cdot p=k'\cdot(q+nk)=\omega'\left(Q^0-|\mathbf Q|\cos\theta\right),\qquad Q=q+nk,$$

where $\theta$ is the angle between $\mathbf k'$ and $\mathbf Q$. The photon energy is largest at $\theta=0$. Here $\mathbf Q$ points along $+z$, because $Q^0+Q^z=P$ exceeds $Q^0-Q^z=m_*^2/P+2n\omega$. Substituting the latter gives

$$\omega'_n=\frac{n\omega P}{m_*^2/P+2n\omega},\qquad z_n\equiv\frac{P}{2\omega'_n}-1=\frac{1+a_0^2/2}{2n\eta}.$$

From here on $a_0$ denotes the value at full pulse energy. At fraction $f$ the squared strength is $fa_0^2$, so the first harmonic obeys a straight line:

$$z=A+Bf,\qquad A=\frac1{2\eta},\qquad B=\frac{a_0^2}{4\eta}.$$

A single edge fixes the combination $A+Bf$ and cannot separate $\eta$ from $a_0$. A second-harmonic edge at the same $f$ does not help, since $z_2=z_1/2$. Varying the pulse energy does separate them.

**The fit**

A small change of an edge gives $\delta z=-(1+z)\,\delta\omega'/\omega'$. The standard error of $z_i$ is therefore $\sigma_i=r(1+z_i)$.

| $f$ | $z$ | $\sigma$ |
|---|---|---|
| 0.02 | 3.77 | 0.05 |
| 0.05 | 5.60 | 0.07 |
| 0.10 | 8.48 | 0.09 |
| 0.25 | 17.54 | 0.19 |
| 1.00 | 61.98 | 0.63 |

I minimise $\sum_i g_i(z_i-A-Bf_i)^2$ with weights $g_i=1/\sigma_i^2$. With $S_j=\sum_i g_if_i^j$, $T_j=\sum_i g_if_i^jz_i$ and $D=S_0S_2-S_1^2$, the two normal equations give

$$A=\frac{S_2T_0-S_1T_1}{D},\qquad B=\frac{S_0T_1-S_1T_0}{D}.$$

At fixed weights these estimates are linear in the $z_i$. Their covariance matrix is the inverse of the normal matrix:

$$V_{AA}=\frac{S_2}{D},\qquad V_{BB}=\frac{S_0}{D},\qquad V_{AB}=-\frac{S_1}{D}.$$

The result is $A$ = 2.59 ± 0.04 and $B$ = 59.5 ± 0.5, with correlation coefficient -0.58. The minimised sum is 0.89. With five data and two fitted parameters its expectation is 3 for the stated variances, so the sum gives no sign of excess scatter.

Inverting the definitions of $A$ and $B$ gives

$$\eta=\frac1{2A},\qquad a_0=\sqrt{\frac{2B}{A}},\qquad \chi=a_0\eta=\sqrt{\frac{B}{2A^3}}.$$

**How the scatter carries through**

To first order, the logarithms of these expressions change by

$$\frac{\delta\eta}{\eta}=-\frac{\delta A}{A},\qquad
\frac{\delta a_0}{a_0}=\frac12\left(\frac{\delta B}{B}-\frac{\delta A}{A}\right),\qquad
\frac{\delta\chi}{\chi}=\frac12\left(\frac{\delta B}{B}-3\frac{\delta A}{A}\right).$$

Squaring and averaging gives the relative variances from scatter:

$$\left(\frac{\sigma_\eta}{\eta}\right)^2=\frac{V_{AA}}{A^2},$$

$$\left(\frac{\sigma_{a_0}}{a_0}\right)^2=\frac14\left(\frac{V_{BB}}{B^2}+\frac{V_{AA}}{A^2}-\frac{2V_{AB}}{AB}\right),$$

$$\left(\frac{\sigma_\chi}{\chi}\right)^2=\frac14\left(\frac{V_{BB}}{B^2}+\frac{9V_{AA}}{A^2}-\frac{6V_{AB}}{AB}\right).$$

Because all $f_i$ are positive, $V_{AB}$ is negative. The cross terms therefore enlarge the errors of both $a_0$ and $\chi$, and dropping the correlation would understate them.

**How the energy scale carries through**

Suppose every recorded edge is too high by the factor $1+\epsilon$, where $\epsilon$ has standard deviation $s$. Every $1+z_i$ is then too small by that factor. The weights share a common factor, which cancels from the estimates. Consequently $1+A$ and $B$ are both divided by $1+\epsilon$, and to first order

$$\delta A=-(1+A)\epsilon,\qquad \delta B=-B\epsilon .$$

With $1/A=2\eta$ the logarithmic changes become

$$\frac{\delta\eta}{\eta}=(1+2\eta)\epsilon,\qquad
\frac{\delta a_0}{a_0}=\eta\epsilon,\qquad
\frac{\delta\chi}{\chi}=(1+3\eta)\epsilon .$$

The scale error nearly cancels from $a_0$ when $\eta\ll1$, because $a_0^2$ depends on the ratio $B/A$. It does not cancel from $\chi$. Scatter and scale error are independent, so I add their contributions in quadrature.

**Wavelength and intensity**

In SI units, with $P$ now denoting the energy $p^0c+p^zc$, the definition of $\eta$ becomes $\eta=\hbar\omega P/(mc^2)^2$. This gives the wavelength

$$\lambda=\frac{hcP}{\eta\,(mc^2)^2}.$$

The cycle-averaged intensity is $I=\tfrac12\varepsilon_0cE_0^2$. Inserting $E_0=a_0mc\omega/e$ gives

$$a_0=\frac{e\lambda}{2\pi mc^2}\sqrt{\frac{2I}{\varepsilon_0c}} .$$

Numerically, $a_0$ equals 0.855 times $\lambda$ in µm times the square root of $I$ in units of 10¹⁸ W/cm². The relation $\chi=(P/mc^2)\,E_0/E_S$, with $E_S=m^2c^3/(e\hbar)$, gives the intensity without the wavelength:

$$I=\frac{\varepsilon_0c}{2}\left(\frac{mc^2}{P}\,E_S\,\chi\right)^2 .$$

At fixed electron energy the relative error of $I$ is therefore twice that of $\chi$. The relative error of $\lambda$ equals that of $\eta$.

**What your edges say**

The values of $a_0$, $\chi$ and $I$ refer to full pulse energy. The last column is the combined standard error in the units of the value.

| quantity | value | scatter (%) | scale (%) | combined error |
|---|---|---|---|---|
| $\eta$ | 0.193 | 1.7 | 0.7 | 0.003 |
| $a_0$ | 6.78 | 1.1 | 0.1 | 0.08 |
| $\chi$ | 1.31 | 2.8 | 0.8 | 0.04 |
| $\lambda$ (nm) | 811 | 1.7 | 0.7 | 15 |
| $I$ (W/cm²) | 9.56 × 10¹⁹ | 5.5 | 1.6 | 5.5 × 10¹⁸ |

Among the three invariants, $a_0$ has the smallest relative error and $\chi$ the largest. Even so, $\chi$ lies above 1 by more than five combined standard errors. In the model, the peak field in the rest frame of your incoming electrons therefore exceeds the Schwinger field.

I made the readings from a pulse of wavelength 800 nm and intensity 10²⁰ W/cm², then added scatter and rounded. These inputs correspond to $a_0$ = 6.84 and $\chi$ = 1.34. The inferred wavelength, intensity, $a_0$ and $\chi$ each agree with the input value within one combined standard error.